Doublet splitting of three exchange-coupled dangling-bond spins

**Question**

I am modelling three neighbouring dangling bonds at a silicon/oxide interface, each holding one unpaired electron. They form an isosceles triangle. The two equal sides have antiferromagnetic exchange J and the third side has J'. An exercise asks me to show that the two spin-half doublets are split by |J − J'|.

I wrote down the 8×8 matrix and got lost in it. I don't see why there should be two doublets, or how to find their energies without brute force. Also, would the answer survive at a real interface, where the two "equal" sides are surely not quite equal?

**Answer**

You can avoid the 8×8 matrix by adding the spins in the order that the triangle suggests: first the two base spins, then the apex.

**Hamiltonian and convention**

Call the base spins 1 and 2 and the apex spin 3. I use dimensionless spin operators (angular momentum divided by ħ), so that J and J' are energies:

H = J (S1·S3 + S2·S3) + J' S1·S2

Positive J and J' are antiferromagnetic. If your course writes each bond as 2J S·S, every energy below doubles, and so does the splitting. I assume one electron per bond, equal legs, isotropic exchange and no magnetic field.

**Rewriting H with squares**

Let S12 = S1 + S2 be the base spin and S = S12 + S3 the total spin. Each single spin has Si² = ½(½ + 1) = 3/4. Spins on different sites commute, so squaring the sums gives

S12² = 3/4 + 3/4 + 2 S1·S2

S² = S12² + 3/4 + 2 S12·S3

Solve for the two products:

S1·S2 = ½ (S12² − 3/2)

S12·S3 = ½ (S² − S12² − 3/4)

Because the legs are equal, the first part of H is J S12·S3. Hence

H = (J/2)(S² − S12² − 3/4) + (J'/2)(S12² − 3/2)

The operators S² and S12² commute: S12² is unchanged by a rotation of all the spins, and S generates those rotations. They can therefore have definite values together, and H is a function of these two alone.

**Why there are two doublets**

Two spins one-half combine to base spin 0 or 1. Adding the apex spin gives:

- base spin 0: total spin 1/2, doublet A, 2 states;
- base spin 1: total spin 1/2, doublet B, 2 states;
- base spin 1: total spin 3/2, quartet Q, 4 states.

That accounts for all 2³ = 8 states. The doublets have the same total spin but differ in how the base pair is arranged.

**The energies**

For A, S12² = 0 and S² = 3/4:

E_A = (J/2)(3/4 − 0 − 3/4) + (J'/2)(0 − 3/2) = −3J'/4

For B, S12² = 1·2 = 2 and S² = 3/4:

E_B = (J/2)(3/4 − 2 − 3/4) + (J'/2)(2 − 3/2) = −J + J'/4

For Q, S12² = 2 and S² = (3/2)(5/2) = 15/4:

E_Q = (J/2)(15/4 − 2 − 3/4) + (J'/2)(2 − 3/2) = J/2 + J'/4

Subtract the doublet energies:

E_B − E_A = −J + J'/4 + 3J'/4 = J' − J

The splitting is therefore

Δ = |J − J'|

As a check on the arithmetic, the energies weighted by degeneracy must sum to zero, because every product of spin components on two different sites has zero trace. Indeed 2E_A + 2E_B + 4E_Q has J terms −2J + 2J = 0 and J' terms −3J'/2 + J'/2 + J' = 0.

The formula for Δ holds for either sign of the couplings. The antiferromagnetic signs put both doublets below the quartet, since

E_Q − E_A = J' + J/2 and E_Q − E_B = 3J/2

are then positive.

**What the two doublets mean**

The three bonds cannot all be satisfied together. In A the base pair forms a singlet, with ⟨S1·S2⟩ = −3/4, and the leg energy is zero. In B the base pair is a triplet, with ⟨S1·S2⟩ = +1/4. That costs J'/4 on the base, but the legs contribute −J.

If J' > J, A is the ground doublet; if J' < J, it is B. At J = J' they merge into a fourfold degenerate level. For J' = 0 the triangle becomes an open chain with gap J. For J = 0 the apex is free and the gap is J', but B and Q then coincide, because 3J/2 vanishes.

**If the legs are unequal**

Let the legs be J13 = J + δ/2 and J23 = J − δ/2, so that J is now their mean. The extra term is

W = (δ/2) D·S3, with D = S1 − S2

W is rotationally invariant, so it conserves total spin and its z component M, and it cannot mix the doublets with the quartet. It changes sign when spins 1 and 2 are exchanged. A is odd under that exchange and B is even, so W has no diagonal element in either. It can only connect A with B at the same M.

To find that element, take the M = +1/2 state of A, |s⟩|↑⟩, with

|s⟩ = (|↑↓⟩ − |↓↑⟩)/√2

Acting on the singlet, S1z and −S2z each give ½|T0⟩, where |T0⟩ = (|↑↓⟩ + |↓↑⟩)/√2. For the raising operators, S1+ gives −|↑↑⟩/√2 and S2+ gives +|↑↑⟩/√2. With |T+⟩ = |↑↑⟩,

Dz|s⟩ = |T0⟩, D+|s⟩ = −√2 |T+⟩

Now use D·S3 = Dz S3z + ½(D+ S3− + D− S3+). The last term vanishes because the apex spin is already up:

D·S3 |s,↑⟩ = ½|T0,↑⟩ − (1/√2)|T+,↓⟩ = −(√3/2) |B,↑⟩

|B,↑⟩ = √(2/3) |T+,↓⟩ − √(1/3) |T0,↑⟩

This |B,↑⟩ is normalized, has a triplet base and, because D·S3 conserves total spin, has total spin 1/2. It is the M = +1/2 member of B. The matrix element of W is therefore −√3 δ/4, and for each M we have a 2×2 matrix with diagonal entries E_A and E_B. Its eigenvalues differ by

Δ = √[(E_A − E_B)² + 4(√3 δ/4)²] = √[(J − J')² + 3δ²/4]

At fixed mean J, inequality of the legs can only increase the gap. Even at J = J' a gap √3|δ|/2 remains, so the fourfold degeneracy needs three equal couplings.

**A numerical case**

Take J = 1.0 meV and J' = 0.6 meV. These are round model values, not measured couplings. Then

E_A = −0.75 × 0.6 = −0.450 meV

E_B = −1.0 + 0.15 = −0.850 meV

E_Q = 0.5 + 0.15 = 0.650 meV

Δ = |1.0 − 0.6| = 0.400 meV

Diagonalizing the 8×8 matrix gives the same levels, with degeneracies 2, 2 and 4. The splitting corresponds to 96.7 GHz, or 4.64 K. B is lowest, so the base spins are in a triplet although their own coupling is antiferromagnetic: the stronger legs win.

In a magnetic field B with a common g factor, a state shifts by g μB B M. The M = +1/2 member of the lower doublet meets the M = −1/2 member of the upper one when g μB B = Δ. For g = 2 this is at about 3.5 T.

Temperature does not alter the levels of this model, but it changes their occupation. The Boltzmann weights of B, A and Q are

2, 2 exp(−0.4 meV/kT), 4 exp(−1.5 meV/kT)

At 4.2 K, kT = 0.362 meV and the populations are 73%, 24% and 2%. At 300 K, kT = 25.9 meV and they are 26%, 25% and 49%, close to the 1:1:2 ratio of the degeneracies. The splitting then has little influence on the populations.

**How this compares with a real interface**

The natural candidates are Pb centres, silicon dangling bonds at the Si(111)/SiO2 interface. For a rough density of 10¹² cm⁻², the typical spacing is 10 nm. With random placement, the chance that a given centre has at least two others within 1.1 nm is about 7 × 10⁻⁴, before any demand that the triangle be isosceles. This chance grows roughly as the square of the density, and at 5 × 10¹² cm⁻² it is about 1.6 × 10⁻². My example, with legs of 1.0 nm and a base of 1.1 nm, is thus a rare close cluster. These lengths are round numbers, not lattice distances, and I have not calculated J from them.

Your worry about equal sides is justified. With δ = 0.2 meV and the mean leg coupling held at 1.0 meV,

Δ = √(0.4² + 0.75 × 0.2²) = 0.436 meV

which is 9% above the equal-leg value. A larger δ would give a larger change.

The spin model also leaves out electrons hopping between bonds. With hopping t and a cost U for double occupation, a singlet pair is coupled with amplitude 2t to a doubly occupied state, which lowers it by 4t²/U at leading order. The triplet is blocked by the Pauli principle, so J = 4t²/U. For a rough U = 0.5 eV, the chosen couplings require

t = √(JU/4) = 11.2 meV on the legs and 8.7 meV on the base

Diagonalizing the three-site Hubbard model with these values gives a gap 0.37% below |J − J'|. Halving both hoppings reduces the relative error to 0.09%, as expected for an error quadratic in t/U. This Hubbard model omits the Coulomb interaction V between bonds. Moving an electron leaves a positive and a negative bond that attract each other, so the cost is U − V and J = 4t²/(U − V). At 1 nm with a dielectric constant of 11.7, V is about 0.12 eV. The hoppings above would then give a gap of 0.55 meV, and hoppings refitted to U − V give 0.398 meV. All other Hubbard numbers here are for V = 0. Unequal site energies can matter much more, and their effect depends on the signs of the hoppings. Take the hopping matrix elements as −t with all three t positive. Raising one base site by 0.1 eV, with hoppings and U unchanged, then lowers the gap to 0.387 meV, 3% below 0.400 meV, whereas lowering that site by 0.1 eV raises the gap to 0.406 meV. Raising the apex site by 0.1 eV instead gives 0.462 meV, 15% above 0.400 meV. Reversing the sign of one hopping exchanges the results for raising and lowering a site.

Magnetic and spin-orbit terms are small compared with the 0.4 meV gap of this example. Dipole coupling, 0.2 µeV at 1 nm, changes the gap by about 2 × 10⁻⁵ µeV. An antisymmetric exchange D·(Si × Sj), with D estimated as (0.007/2) J = 3.5 µeV from a rough g anisotropy of 0.007, changes it by 0.05 µeV if D is the same for the ordered pairs 1→2, 2→3 and 3→1 and points along the interface normal. That shift grows as J' approaches J: at J = J' the same term opens a gap √3 D ≈ 6 µeV, so the fourfold degeneracy is lifted even with three equal couplings. A silicon-29 nucleus at one of the bonds would bring in a hyperfine energy of roughly 2 µeV, still far below 400 µeV.

Finally, each bond must hold one electron. With the Fermi level midway between the two charging levels, the charged fraction per bond at 300 K is about 6 × 10⁻⁵; for a bond whose levels are shifted by 0.1 eV it is about 1.5 × 10⁻³. A gate bias that moves the Fermi level past a charging level removes an unpaired spin, and the three-spin formula no longer applies. The main values are in the numerical output below.

Values computed for the example and the checks

```
leg coupling J                     1.000 meV
base coupling J'                   0.600 meV
doublet A (base singlet) energy    -0.450 meV
doublet B (base triplet) energy    -0.850 meV
quartet Q energy                   0.650 meV
diagonalized levels (meV)          -0.850 -0.850 -0.450 -0.450 0.650 0.650 0.650 0.650
doublet splitting, diagonalized    0.4000 meV
splitting / h                      96.72 GHz
splitting / kB                     4.642 K
quartet above doublet A            1.100 meV
quartet above doublet B            1.500 meV
<S1.S2> in A and in B              -0.750 0.250
g factor used                      2.0
field where doublet members cross  3.455 T
kB T at   4.2 K                   0.362 meV
  populations of B, A, Q           0.7338 0.2430 0.0233
kB T at 300.0 K                   25.852 meV
  populations of B, A, Q           0.2583 0.2543 0.4874
leg difference delta               0.200 meV
  gap with unequal legs            0.4359 meV
  relative change of gap           8.97 %
charging energy U                  0.50 eV
hopping on legs, on base           11.18 8.66 meV
  Hubbard gap                      0.39853 meV
  relative change of gap           -0.369 %
  same with hoppings halved        -0.092 %
energy offset of one base site     0.10 eV
  Hubbard gap with offset          0.3872 meV
  relative change of gap           -3.19 %
leg and base lengths               1.0 1.1 nm
dipole energy scale at 1 nm        0.215 ueV
  gap change from dipole coupling  -2.44e-05 ueV
g anisotropy (rough)               0.007
antisymmetric exchange estimate    3.50 ueV
  gap change from it               0.0459 ueV
silicon-29 hyperfine field (rough) 15 mT
  hyperfine energy scale           1.74 ueV
charged fraction of a bond, 300 K  6.31e-05
defect density (rough)             1e+12 cm^-2
  typical spacing                  10.0 nm
  mean neighbours within 1.1 nm    0.0380
  chance of two or more            7.04e-04
```
